# Margin comments on the integrated laws for a constant-pressure gas batch

**The lines under comment.** A gaseous reactant A is consumed in a closed vessel whose volume adjusts so that the pressure stays constant. With conversion $X$, initial concentration $c_0$ and expansion factor $\varepsilon$,

$$V=V_0(1+\varepsilon X),\qquad c=c_0\,\frac{1-X}{1+\varepsilon X},\qquad \varepsilon=y_{A0}\,\frac{\Delta\nu}{|\nu_A|},$$

and the integrated laws are

$$\begin{aligned}
\text{zero order:}\quad & kt=\frac{c_0}{\varepsilon}\ln(1+\varepsilon X)\quad(\varepsilon\neq 0),\\
\text{first order:}\quad & kt=-\ln(1-X),\\
\text{second order:}\quad & kc_0t=\frac{(1+\varepsilon)X}{1-X}+\varepsilon\ln(1-X).
\end{aligned}$$

## Comment 1. The premises

- The vessel is closed and well mixed. Temperature $T$ and pressure $p$ are uniform and constant.
- All species are gases, and the mixture is ideal: $pV=n_{\rm tot}RT$.
- One irreversible reaction runs, with stoichiometric coefficients $\nu_i$, negative for reactants and positive for products. Their sum is $\Delta\nu=\sum_i\nu_i$.
- A is the limiting reactant: no other reactant runs out before A does. Its initial mole fraction is $y_{A0}$.
- The rate depends on the concentration $c=n_A/V$ of A alone, with order $m=0$, 1 or 2, and $k$ is constant during the run.

The rate constant is defined by the consumption of A per unit volume:

$$-\frac{1}{V}\frac{dn_A}{dt}=k\,c^m .\tag{1}$$

If a rate constant $k_r$ is defined instead by the extent of reaction $\xi$, through $(1/V)\,d\xi/dt=k_rc^m$, then $dn_A=-|\nu_A|\,d\xi$ gives $k=|\nu_A|k_r$. This conversion has to be made before $k_r$ is used in the laws above.

## Comment 2. Where the expansion factor comes from

Every amount follows the extent of reaction, $n_i=n_{i0}+\nu_i\xi$. Conversion is defined by amount, not by concentration:

$$n_A=n_{A0}(1-X).$$

Comparison with $n_A=n_{A0}-|\nu_A|\xi$ gives $\xi=n_{A0}X/|\nu_A|$. Summing over all species,

$$n_{\rm tot}=n_{\rm tot,0}+\Delta\nu\,\xi
=n_{\rm tot,0}\left(1+\frac{n_{A0}}{n_{\rm tot,0}}\frac{\Delta\nu}{|\nu_A|}X\right)
=n_{\rm tot,0}(1+\varepsilon X).$$

At constant $T$ and $p$ the ideal-gas law makes $V$ proportional to $n_{\rm tot}$, so $V=V_0(1+\varepsilon X)$. Dividing $n_A$ by $V$ gives the stated concentration, with $c_0=n_{A0}/V_0=y_{A0}\,p/(RT)$.

An inert gas enters the sum for $n_{\rm tot}$ but not $\Delta\nu$. It therefore acts on $\varepsilon$ through $y_{A0}$: diluting pure A to $y_{A0}=1/2$ halves $\varepsilon$.

## Comment 3. Why $1+\varepsilon X$ stays positive

At $X=1$ the amounts of the other reactants are not negative, because A is limiting, and the amounts of the products are positive. Hence $n_{\rm tot}>0$ there, which means $1+\varepsilon>0$. Since $1+\varepsilon X$ is linear in $X$ and positive at both ends of $0\le X\le 1$, it is positive throughout. The logarithm in the zero-order law is therefore real, also when $\varepsilon$ is negative.

## Comment 4. The volume in the balance

Insert $n_A=c_0V_0(1-X)$ into (1):

$$c_0V_0\frac{dX}{dt}=V\,k\,c^m
=V_0(1+\varepsilon X)\,k\,c_0^m\frac{(1-X)^m}{(1+\varepsilon X)^m}.$$

Cancel $V_0$ and divide by $c_0$:

$$\frac{dX}{dt}=k\,c_0^{m-1}\,\frac{(1-X)^m}{(1+\varepsilon X)^{m-1}}.\tag{2}$$

The exponent $m-1$ has two sources. The concentrations supply $m$ factors of $1/(1+\varepsilon X)$, and the volume in which the reaction runs supplies one factor of $1+\varepsilon X$.

For $0\le X<1$ the right side of (2) is positive. The variables can be separated, and with $X=0$ at $t=0$,

$$k\,c_0^{m-1}\,t=\int_0^X\frac{(1+\varepsilon x)^{m-1}}{(1-x)^m}\,dx.\tag{3}$$

The three laws are this integral for $m=0$, 1 and 2.

## Comment 5. Zero order

For $m=0$ the integrand is $1/(1+\varepsilon x)$, whose antiderivative is $\ln(1+\varepsilon x)/\varepsilon$. It vanishes at $x=0$, so

$$\frac{kt}{c_0}=\frac{1}{\varepsilon}\ln(1+\varepsilon X).$$

As $\varepsilon\to0$ the right side tends to $X$, which is the constant-volume law $kt=c_0X$. The formula for $\varepsilon=0$ is thus this limit.

Solving for the volume gives

$$V=V_0(1+\varepsilon X)=V_0\,e^{\varepsilon kt/c_0}.$$

A zero-order reaction has a constant rate per unit volume, not a constant rate in the vessel. The amount of A consumed per unit time is $kV$, which grows exponentially when $\varepsilon>0$.

The law ends when A is used up. Setting $X=1$ gives the finite time

$$t_{\rm end}=\frac{c_0}{k\varepsilon}\ln(1+\varepsilon).$$

## Comment 6. First order

For $m=1$ the factor $1+\varepsilon x$ has exponent zero. What remains is

$$kt=\int_0^X\frac{dx}{1-x}=-\ln(1-X),\qquad X=1-e^{-kt}.$$

The dilution of A and the growth of the reacting volume cancel. The amount $n_A=n_{A0}e^{-kt}$ decays exponentially for any $\varepsilon$ permitted by Comment 3.

The concentration does not share this independence. Substituting $X$ into the expression for $c$,

$$\frac{c}{c_0}=\frac{e^{-kt}}{1+\varepsilon(1-e^{-kt})}.$$

Taking the logarithm of $c_0/c=(1+\varepsilon X)/(1-X)$ and dividing by $t$ gives

$$\frac{1}{t}\ln\frac{c_0}{c}=k+\frac{1}{t}\ln\frac{V}{V_0}.\tag{4}$$

The left side would be the rate constant at fixed volume. At fixed pressure it exceeds $k$ when the gas has expanded.

## Comment 7. Second order

For $m=2$ write the numerator in terms of $1-x$:

$$1+\varepsilon x=(1+\varepsilon)-\varepsilon(1-x).$$

The integrand then splits into two elementary terms:

$$\frac{1+\varepsilon x}{(1-x)^2}=\frac{1+\varepsilon}{(1-x)^2}-\frac{\varepsilon}{1-x}.$$

Their integrals are

$$\int_0^X\frac{dx}{(1-x)^2}=\frac{1}{1-X}-1=\frac{X}{1-X},
\qquad
\int_0^X\frac{dx}{1-x}=-\ln(1-X).$$

The two minus signs in the second term combine to a plus sign:

$$kc_0t=\frac{(1+\varepsilon)X}{1-X}+\varepsilon\ln(1-X).$$

For $\varepsilon>0$ the last term is negative, because $\ln(1-X)<0$. The sum is nevertheless positive for $0<X<1$, since it is the integral of a positive function.

The same positivity makes the right side strictly increasing in $X$. It also grows without bound as $X\to1$: multiplied by $1-X$ it tends to $1+\varepsilon>0$, because $(1-X)\ln(1-X)\to0$. Each time $t\ge0$ therefore belongs to one conversion in $0\le X<1$, which a root search can find.

The law also covers a rate $k\,c_Ac_B$ when A and B start in equal amounts and have equal stoichiometric coefficients. Their amounts then stay equal, so $c_Ac_B=c_A^2$. The mole fraction in $\varepsilon$ is still that of A alone.

## Comment 8. The rate is not $-dc/dt$

Differentiating $c=n_A/V$ and using (1),

$$-\frac{dc}{dt}=-\frac{1}{V}\frac{dn_A}{dt}+\frac{n_A}{V^2}\frac{dV}{dt}
=k\,c^m+\frac{c}{V}\frac{dV}{dt}.$$

The second term is dilution. It can be expressed by the concentration itself. Let $s=c/c_0$. Solving $s(1+\varepsilon X)=1-X$ for $X$ gives

$$X=\frac{1-s}{1+\varepsilon s},\qquad 1+\varepsilon X=\frac{1+\varepsilon}{1+\varepsilon s}.\tag{5}$$

From the concentration formula,

$$\frac{ds}{dX}=-\frac{1+\varepsilon}{(1+\varepsilon X)^2}.$$

Multiply by (2), in which $(1-X)^m/(1+\varepsilon X)^{m-1}=s^m(1+\varepsilon X)$, and use (5):

$$-\frac{ds}{dt}=k\,c_0^{m-1}s^m\,\frac{1+\varepsilon}{1+\varepsilon X}
=k\,c_0^{m-1}s^m(1+\varepsilon s).\tag{6}$$

At the start $s=1$, so the initial value of $-dc/dt$ is $1+\varepsilon$ times the initial rate $kc_0^m$, whatever the order.

## Comment 9. A second route to the same laws

Equation (6) can be integrated over $s$ instead of $X$:

$$k\,c_0^{m-1}t=\int_s^1\frac{ds'}{s'^m(1+\varepsilon s')}.$$

For $m=2$ the partial fractions are

$$\frac{1}{s^2(1+\varepsilon s)}=\frac{1}{s^2}-\frac{\varepsilon}{s}+\frac{\varepsilon^2}{1+\varepsilon s}.$$

Integration from $s$ to 1 gives

$$kc_0t=\frac1s-1+\varepsilon\ln s+\varepsilon\ln\frac{1+\varepsilon}{1+\varepsilon s}.$$

By (5) the last fraction is $1+\varepsilon X$, and $s(1+\varepsilon X)=1-X$. The two logarithms therefore merge:

$$kc_0t=\frac{c_0}{c}-1+\varepsilon\ln(1-X).$$

Since $c_0/c-1=(1+\varepsilon)X/(1-X)$, this is the law of Comment 7. The first two terms have the form of the constant-volume law written in concentrations, and the logarithm corrects for the change of volume.

## Comment 10. Which way expansion shifts the time

Compare a constant-pressure run with a constant-volume run that has the same $k$, $c_0$ and final $X$. The constant-volume integral is (3) with $\varepsilon=0$. The two integrands differ by the factor $(1+\varepsilon x)^{m-1}$. For $\varepsilon>0$ and $x>0$ this factor is

- less than 1 for zero order, so expansion shortens the time;
- equal to 1 for first order, so the time is unchanged;
- greater than 1 for second order, so expansion lengthens the time.

For $\varepsilon<0$ the first and third statements are reversed.

## Comment 11. Half the concentration is not half the conversion

Setting $s=1/2$ in (5) gives $X=1/(2+\varepsilon)$. This equals $1/2$ when $\varepsilon=0$ and is smaller when $\varepsilon>0$. A half-life thus has to be labelled by the quantity that is halved, the amount or the concentration.

## Comment 12. Dimethyl ether, with numbers

Take initially pure dimethyl ether, and let its pyrolysis be represented by the single reaction

$$\mathrm{CH_3OCH_3\rightarrow CH_4+H_2+CO}.$$

Here $y_{A0}=1$, $|\nu_A|=1$ and $\Delta\nu=3-1=2$, so $\varepsilon=2$. The order is left open, and each of the three laws is tried as a model.

The conditions of the exercise are $T=$ 800 K and $p=$ 10⁵ Pa. The initial volume is 100 cm³, and at $t_1=$ 600 s the volume is read as $V_1=$ 150 cm³.

**Conversion and concentration.** The volume law gives

$$X_1=\frac{V_1/V_0-1}{\varepsilon},$$

which is 0.250. The initial concentration $p/(RT)$ is 15.0 mol/m³, and at $t_1$ it has fallen to 7.52 mol/m³. This is half the initial value, in agreement with $X=1/(2+\varepsilon)$ from Comment 11.

**Rate constants.** Each law, solved for $k$ at the reading, gives its own constant:

- zero order: $k=$ 0.00508 mol/(m³ s);
- first order: $k=$ 4.79 × 10⁻⁴ s⁻¹;
- second order: $k=$ 4.71 × 10⁻⁵ m³/(mol s).

If the first-order constant were taken from $\ln(c_0/c)/t$, the result would be 0.00116 s⁻¹. By (4) this is too large by a factor of 2.41, because dilution has been counted as reaction.

**Prediction for the time $2t_1$.** Doubling the time doubles the right side of each law. For zero order this squares $1+\varepsilon X$, and for first order it squares $1-X$:

$$1+\varepsilon X_2=(1+\varepsilon X_1)^2\quad(m=0),\qquad
1-X_2=(1-X_1)^2\quad(m=1).$$

For second order, $X_2$ is the root of

$$\frac{3X_2}{1-X_2}+2\ln(1-X_2)=2\left[\frac{3X_1}{1-X_1}+2\ln(1-X_1)\right].$$

The volume then follows from $V_2=V_0(1+2X_2)$.

| Order | $X_2$ at $2t_1$ | $V_2$ in cm³ |
|---|---|---|
| 0 | 0.625 | 225 |
| 1 | 0.438 | 188 |
| 2 | 0.373 | 175 |

The zero-order conversion is below 1, so its law has not yet ended at $2t_1$. All three models reproduce the first reading by construction, but they predict different volumes at $2t_1$. Under the stated premises, a second volume reading at that time can therefore distinguish between the three orders.